**Bond charge and third cumulant in the 222, 442 and 622 reflections of a silicon model**

For diamond-structure reflections with $h,k,l$ even and $h+k+l=4n+2$, the structure factor per cubic cell is $F=i(A_{\rm bond}+A_{\rm anh})$, with $A_{\rm anh}=-8f_c\kappa Q_xQ_yQ_ze^{-\sigma^2Q^2/2}$ and $A_{\rm bond}=4q\sum_b\sin(\mathbf Q\cdot\mathbf b/2)\exp[-\frac12\mathbf Q\cdot(S_b+U_b)\cdot\mathbf Q]$. Here $\kappa=\langle u_xu_yu_z\rangle$, $\sigma^2=\langle u_x^2\rangle$, $f_c$ is the spherical form factor from UHF/cc-pVTZ, and $q$, $S_b$, $U_b$ are the charge, static shape and thermal covariance of a Gaussian riding on each bond midpoint; the lattice has Morse bonds and an angle term with round constants. The program asserts the energy gradient against a complex step, phonons and covariances against a finite-difference Hessian, the classical $\kappa/(kT)^2$ against nonlinear relaxation under a point force for both signs of the Morse range, the quantum formulas against diagonalization of a cubic oscillator, and the $T^{-4}$ quantum correction. It also asserts the form factors against an analytic transform, both amplitudes against an explicit cell sum with real-space quadrature, the extinction of 200 and 420, and the zero, negative and positive 442 bond term for spherical, prolate and oblate charges.

## Verification by program

```python
# Forbidden reflections (hkl even, h+k+l=4n+2) of diamond-structure silicon.
# Result under test, per cubic cell, F = sum f exp(+iQ.r) = i (A_bond + A_anh):
#   A_anh  = -8 fc kappa Qx Qy Qz exp(-sig2 Q^2/2),  kappa = <ux uy uz> of atom A (origin, bond along +111)
#   A_bond = 4 q sum_b sin(Q.b/2) exp(-Q.(S_b+U_b).Q/2)   (Gaussian charge q riding on bond midpoints)
#   kappa  = -int_0^{1/kT} dtau Phi3[Dx,Dy,Dz], classically -(kT)^2 Phi3[Gx,Gy,Gz], G = inverse force constants
# sig2: <ux^2>; U_b: midpoint covariance; S_b: static shape (spar along, sperp across the bond);
# fc: spherical form factor. Lattice model: Morse bonds (curvature kS, range aM) + K/2 (cos+1/3)^2.
# Units: Angstrom, eV, K, electrons per cubic cell.
import numpy as np
from itertools import combinations, product
from functools import lru_cache
from scipy import constants as C
from scipy.optimize import brentq
from pyscf import gto, scf, dft
from pyscf.gto import ft_ao
from pyscf.data import elements

a0, kS, aM, K = 5.43, 9.0, 1.5, 1.5
q, sperp, spar = 0.5, 0.40, 0.60
M = elements.MASSES[14]
kB = C.k/C.e
h2M = C.hbar**2/(M*C.atomic_mass)/C.e*1e20
bohr = C.physical_constants['Bohr radius'][0]*1e10
b = a0/4*np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1.]])
d = np.linalg.norm(b[0]); bh = b/d
pairs = list(combinations(range(4), 2))
sh = lambda x, m, s: x if m == 0 else np.roll(x, s, axis=m-1)
dot = lambda x, y: (x*y).sum(-1)
rel = lambda u: [sh(u[1], m, 1)-u[0] for m in range(4)]

def energy_grad(u, am):
    r = [b[m]+w for m, w in enumerate(rel(u))]
    V = 0; g = []
    for m in range(4):
        L = np.sqrt(dot(r[m], r[m])); e = np.exp(-am*(L-d))
        V = V+(kS/(2*am*am)*(1-e)**2).sum()
        g.append((kS/am*e*(1-e)/L)[..., None]*r[m])
    for s in (0, -1):
        rr = [sh(r[m], m, s) for m in range(4)]
        L = [np.sqrt(dot(x, x))[..., None] for x in rr]
        n = [rr[m]/L[m] for m in range(4)]
        for m, p in pairs:
            c = dot(n[m], n[p])[..., None]; t = K*(c+1/3)
            V = V+(0.5*K*(c+1/3)**2).sum()
            g[m] = g[m]+sh(t*(n[p]-c*n[m])/L[m], m, -s)
            g[p] = g[p]+sh(t*(n[m]-c*n[p])/L[p], p, -s)
    return V, np.array([-sum(g), sum(sh(g[m], m, -1) for m in range(4))])

def cubic(u, am):  # cubic energy: Morse, stretch-geometry and bending parts
    w = rel(u); out = np.zeros(3); n1 = []; n2 = []
    for m in range(4):
        d1 = w[m]@bh[m]; wp = w[m]-d1[..., None]*bh[m]; p2 = dot(wp, wp)
        out[0] += -0.5*kS*am*(d1**3).sum(); out[1] += kS*(d1*p2).sum()/(2*d)
        n1.append(wp/d); n2.append(-d1[..., None]*wp/d**2-p2[..., None]*bh[m]/(2*d*d))
    for s in (0, -1):
        x = [sh(n1[m], m, s) for m in range(4)]; y = [sh(n2[m], m, s) for m in range(4)]
        for m, p in pairs:
            out[2] += K*((x[p]@bh[m]+x[m]@bh[p])*(y[p]@bh[m]+y[m]@bh[p]+dot(x[m], x[p]))).sum()
    return out

def phi3(v, am=aM):
    x, y, z = v
    return (cubic(x+y+z, am)-cubic(-x+y+z, am)-cubic(x-y+z, am)-cubic(x+y-z, am))/4

@lru_cache(None)
def modes(N):
    th = 2*np.pi*np.arange(N)/N
    g = np.meshgrid(th, th, th, indexing='ij')
    ph = [np.ones(N**3, complex)]+[np.exp(-1j*x.ravel()) for x in g]
    row = lambda v, m: np.concatenate([-np.outer(ph[0], v), np.outer(ph[m], v)], axis=1)
    rows = [np.sqrt(kS)*row(bh[m], m) for m in range(4)]
    for m, p in pairs:
        c = bh[m]@bh[p]
        rm, rp = row(bh[p]-c*bh[m], m), row(bh[m]-c*bh[p], p)
        rows.append(np.sqrt(K)/d*(rm+rp))
        rows.append(np.sqrt(K)/d*(rm*ph[m].conj()[:, None]+rp*ph[p].conj()[:, None]))
    R = np.stack(rows, axis=1)
    lam, e = np.linalg.eigh(R.conj().transpose(0, 2, 1)@R)
    ok = lam > 1e-9
    return np.where(ok, lam, 1.0), e, ok

def corr(lam, T, tau):  # mode correlation; T=None gives the classical value per kT
    if T is None: return 1/lam
    ep = np.sqrt(h2M*lam); B = 1/(kB*T)
    return ep/(2*lam)*(np.exp(-ep*tau)+np.exp(-ep*(B-tau)))/(1-np.exp(-ep*B))

def field(N, T, tau):
    lam, e, ok = modes(N)
    Dk = (e*(corr(lam, T, tau)*ok)[:, None, :])@e[:, :3, :].conj().transpose(0, 2, 1)
    return np.fft.ifftn(Dk.reshape(N, N, N, 2, 3, 3), axes=(0, 1, 2)).real.transpose(5, 3, 0, 1, 2, 4)

def cov(N, T):
    lam, e, ok = modes(N); f = (corr(lam, T, 0.0)*ok)[:, None, :]
    mid = 0.5*(e[:, :3]+e[:, 3:])
    s2 = (f*abs(e[:, :3])**2).sum()/(3*N**3)
    U = np.einsum('kaj,kbj->ab', f*mid, mid.conj()).real/N**3
    up = bh[0]@U@bh[0]
    return np.array([s2, up, (np.trace(U)-up)/2])

xg, wg = np.polynomial.legendre.leggauss(12)
@lru_cache(None)
def thermal(T):  # sig2, U_par, U_perp (1/N extrapolated), kappa
    B = 1/(kB*T)
    kap = -sum(w*B/2*phi3(field(10, T, (x+1)*B/4)).sum() for x, w in zip(xg, wg))
    return (*(2*cov(24, T)-cov(12, T)), kap)

# gradient against complex step; phonons and covariances against a real-space Hessian
rng = np.random.default_rng(1)
u = 0.05*rng.standard_normal((2, 3, 3, 3, 3)); v = rng.standard_normal(u.shape)
gv = (energy_grad(u, aM)[1]*v).sum()
assert abs(energy_grad(u+1e-20j*v, aM)[0].imag/1e-20-gv) < 1e-9*(1+abs(gv))
H = np.zeros((162, 162))
for i in range(162):
    du = np.zeros(162); du[i] = 1e-4; du = du.reshape(u.shape)
    H[i] = (energy_grad(du, aM)[1]-energy_grad(-du, aM)[1]).ravel()/2e-4
lr, er = np.linalg.eigh((H+H.T)/2); lr, er = lr[3:], er[:, 3:]
assert np.allclose(lr, np.sort(modes(3)[0][modes(3)[2]]), atol=1e-5)
fr = corr(lr, 300., 0.0); mr = 0.5*(er[0:3]+er[81:84]); Ur = (mr*fr)@mr.T
perp = np.array([1, -1, 0])/np.sqrt(2)
assert np.allclose([(fr*er[1]**2).sum(), bh[0]@Ur@bh[0], perp@Ur@perp], cov(3, 300.), rtol=1e-5)
assert np.allclose(2*cov(16, 300.)-cov(8, 300.), thermal(300.)[:3], rtol=5e-3)

# classical kappa/(kT)^2 against d2ux/dFy dFz from nonlinear relaxation
def relax(F, am, N=6):
    lam, e, ok = modes(N); Gk = (e*(ok/lam)[:, None, :])@e.conj().transpose(0, 2, 1)
    u = np.zeros((2, N, N, N, 3)); ext = u.copy(); ext[0, 0, 0, 0] = F
    for it in range(40):
        rk = np.fft.fftn(ext-energy_grad(u, am)[1], axes=(1, 2, 3)).transpose(1, 2, 3, 0, 4).reshape(-1, 6, 1)
        st = np.fft.ifftn((Gk@rk).reshape(N, N, N, 2, 3), axes=(0, 1, 2)).real.transpose(3, 0, 1, 2, 4)
        u = u+st
        if abs(st).max() < 1e-13: return u[0, 0, 0, 0, 0]
    raise AssertionError('relaxation not converged')
relaxed = {}
for am in (aM, -aM):
    F = 0.02
    relaxed[am] = sum(s*t*relax([0, s*F, t*F], am) for s in (1, -1) for t in (1, -1))/(4*F*F)
    assert abs(relaxed[am]+phi3(field(6, None, 0), am).sum()) < 2e-5
kparts = -phi3(field(10, None, 0)); kcl = kparts.sum()
assert abs(-phi3(field(14, None, 0)).sum()/kcl-1) < 0.02
assert kcl < 0 and kparts[0] < 0
dev = lambda T: thermal(T)[3]/(kcl*(kB*T)**2)-1
dratio = dev(1000.)/dev(2000.)
assert 14 < dratio < 18

# quantum oscillator H = H0 + lam xyz (hbar = m = 1) by diagonalization
def oscillator(om, kT, lam3, Q, n=9):
    X = [np.diag(np.sqrt(np.arange(1, n)/(2*w)), 1) for w in om]; X = [x+x.T for x in X]
    k3 = lambda A: np.kron(np.kron(A[0], A[1]), A[2])
    E0 = np.array([dot(np.array(om), np.array(i)+0.5) for i in product(range(n), repeat=3)])
    E, Vc = np.linalg.eigh(np.diag(E0)+lam3*k3(X))
    p = np.exp(-(E-E[0])/kT); rho = (Vc*(p/p.sum()))@Vc.T
    ex = []
    for x, Qi in zip(X, Q):
        l, y = np.linalg.eigh(x); ex.append((y*np.exp(1j*Qi*l))@y.T)
    return (rho*k3(X)).sum(), (rho*k3(ex)).sum().imag
n_ = 1/np.expm1(1/0.5); kE = -0.01/8*(8*n_*n_+8*n_+2/3)
kd, Td = oscillator([1., 1., 1.], 0.5, 0.01, [0.9, 0.9, 0.45])
TE = -kE*0.9*0.9*0.45*np.exp(-(n_+0.5)*(0.81*2+0.45**2)/2)
assert abs(kd/kE-1) < 5e-3 and abs(Td/TE-1) < 5e-3
om = np.array([1., 1.3, 0.8]); tau = (xg+1)[:, None]*0.5
Dt = (np.exp(-om*tau)+np.exp(-om*(2-tau)))/(2*om*(1-np.exp(-2*om)))
assert abs(oscillator(om, 0.5, 0.01, [1, 1, 1])[0]/(-0.01*(wg*Dt.prod(1)).sum())-1) < 5e-3

# spherical form factors of the Si atom, UHF/cc-pVTZ
mol = gto.M(atom='Si 0 0 0', basis='cc-pvtz', spin=2, verbose=0)
mf = scf.UHF(mol); mf.chkfile = None; mf.kernel(); assert mf.converged
dmc = sum(c[:, :5]@c[:, :5].T for c in mf.mo_coeff); dma = mf.make_rdm1(); dmv = dma[0]+dma[1]-dmc
gr = dft.gen_grid.Grids(mol); gr.atom_grid = (150, 110); gr.prune = None; gr.build()
ao = dft.numint.eval_ao(mol, gr.coords); rad = np.linalg.norm(gr.coords, axis=1)*bohr
wrho = [gr.weights*dot(ao@dm, ao) for dm in (dmc, dmv)]
Qv = lambda h: 2*np.pi/a0*np.array(h, float)
@lru_cache(None)
def fcv(h): return [(w*np.sinc(np.linalg.norm(Qv(h))*rad/np.pi)).sum() for w in wrho]
fc = lambda h: fcv(h)[0]+(1-q/2)*fcv(h)[1]
ct, wt = np.polynomial.legendre.leggauss(8); pp = 2*np.pi*np.arange(12)/12
dirs = np.array([[np.sqrt(1-c*c)*np.cos(p), np.sqrt(1-c*c)*np.sin(p), c] for c in ct for p in pp])
for h in ((2, 2, 2), (4, 4, 2)):
    ft = ft_ao.ft_aopair(mol, dirs*np.linalg.norm(Qv(h))*bohr)
    for dm, ref in zip((dmc, dmv), fcv(h)):
        assert abs((np.repeat(wt, 12)*np.einsum('gij,ij->g', ft, dm).real).sum()/24-ref) < 2e-4

def A_bond(h, vpar, vperp):
    Q = Qv(h); return 4*q*(np.sin(b@Q/2)*np.exp(-0.5*(vperp*Q@Q+(vpar-vperp)*(bh@Q)**2))).sum()
def parts(h, T, sp=spar, sq=sperp):
    s2, up, uq, kap = thermal(T); Q = Qv(h); Ta = -kap*Q.prod()*np.exp(-s2*Q@Q/2)
    return A_bond(h, sp*sp+up, sq*sq+uq), 8*fc(h)*Ta, 8*Ta

# explicit cell sum with real-space quadrature and Boltzmann density exp(-(u^2/2 sig2 + sgn beta xyz))
def explicit(refl, T, sp, sq):
    s2, up, uq, kap = thermal(T); bb = -kap/s2**1.5
    fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]]); pos = np.vstack([fcc, fcc+1])*a0/4
    img = np.array([p+a0*np.array(s) for p in pos for s in product((-1, 0, 1), repeat=3)])
    xh, wh = np.polynomial.hermite_e.hermegauss(20)
    X = np.array(list(product(xh, repeat=3))); W = np.array(list(product(wh, repeat=3))).prod(1)
    t = np.arange(-20, 21)*0.2; Y = np.stack(np.meshgrid(t, t, t, indexing='ij'), -1).reshape(-1, 3)
    Y2 = dot(Y, Y); Qs = np.array([Qv(h) for h in refl])
    EX, EY = np.exp(1j*np.sqrt(s2)*X@Qs.T), np.exp(1j*Y@Qs.T)
    Fn = np.zeros(len(refl), complex); Fb = Fn.copy(); vp, vq = sp*sp+up, sq*sq+uq
    for p in pos:
        nb = [r for r in img-p if abs(np.linalg.norm(r)-d) < 1e-6]; assert len(nb) == 4
        P = W*np.exp(-np.sign(nb[0].prod())*bb*X.prod(1))
        Fn += (P@EX)/P.sum()*np.exp(1j*Qs@p)
        for r in nb:
            z2 = (Y@r/d)**2
            rho = np.exp(-z2/(2*vp)-(Y2-z2)/(2*vq))/((2*np.pi)**1.5*np.sqrt(vp)*vq)*0.2**3
            Fb += 0.5*q*(rho@EY)*np.exp(1j*Qs@(p+r/2))
    return Fb, Fn, bb
refl = [(2, 0, 0), (4, 2, 0), (2, 2, 2), (4, 4, 2), (6, 2, 2)]
for sp, sq in ((spar, sperp), (sperp, spar)):
    Fb, Fn, bb = explicit(refl, 300., sp, sq)
    for h, x, y in zip(refl, Fb, Fn):
        Ab, Aa, An = parts(h, 300., sp, sq)
        assert abs(x-1j*Ab) < 1e-7 and abs(y-1j*An) < 10*bb*bb*abs(An)+1e-11
    assert max(abs(Fb[:2]).max(), abs(Fn[:2]).max()) < 1e-8
h2, h4, h6 = refl[2:]
assert abs(A_bond(h4, 0.2, 0.2)) < 1e-14 and A_bond(h4, 0.21, 0.2) < 0 < A_bond(h4, 0.19, 0.2)
Ts = (100., 300., 500., 700., 900., 1100.)
for T in Ts:
    assert thermal(T)[1] > thermal(T)[2]
    assert parts(h2, T)[0] < 0 < parts(h2, T)[1] < 0.3*abs(parts(h2, T)[0])
    assert parts(h4, T)[0] < 0 < parts(h4, T)[1] and min(parts(h6, T)[:2]) > 0
    assert min(parts(h4, T, sperp, spar)[:2]) > 0
tot = lambda h, T: sum(parts(h, T)[:2])
assert tot(h4, 150.) < 0 < tot(h4, 1500.)
T0 = brentq(lambda T: tot(h4, T), 150., 1500., xtol=0.05)
est = lambda h: np.sqrt(abs(A_bond(h, spar**2, sperp**2))/(8*fc(h)*(-kcl)*Qv(h).prod()))/kB
assert abs(est(h4)/T0-1) < 0.1
expo = 2*np.log(thermal(1100.)[3]/thermal(900.)[3])/np.log(1100/900)
assert abs(expo-4) < 0.05

alpha = 1/(2*cov(24, None)-cov(12, None))[0]
print(f"a = {a0} A, d = {d:.4f} A, M = {M:.3f} u, hbar^2/M = {h2M:.4e} eV A^2")
print(f"kS = {kS} eV/A^2, aM = {aM} 1/A, K = {K} eV")
print(f"q = {q} e, s_perp = {sperp} A, s_par = {spar} A")
print(f"highest phonon energy = {1e3*np.sqrt(h2M*modes(24)[0].max()):.1f} meV")
print(f"classical kappa/(kT)^2 = {kcl:.5f} A^3/eV^2 (10^3 cells)")
print("  parts Morse, stretch geometry, bending = %.5f %.5f %.5f A^3/eV^2" % tuple(kparts))
print(f"  relaxation 6^3 cells = {relaxed[aM]:.5f}, formula = {-phi3(field(6, None, 0)).sum():.5f} A^3/eV^2")
print(f"  relaxation with aM reversed = {relaxed[-aM]:.5f} A^3/eV^2")
print(f"effective alpha = {alpha:.3f} eV/A^2, beta = {-kcl*alpha**3:.3f} eV/A^3")
print(f"skewness -kappa/sigma^3 at 300 K = {bb:.4f}, B(300 K) = {8*np.pi**2*thermal(300.)[0]:.3f} A^2")
print(f"quantum deviation of kappa: 1000 K {dev(1000.):.3e}, 2000 K {dev(2000.):.3e}, ratio {dratio:.2f}")
print(f"oscillator (lam 0.01, kT 0.5, reduced): kappa diag {kd:.5e}, formula {kE:.5e}")
print(f"  Im T at Q=(0.9,0.9,0.45): diag {Td:.5e}, formula {TE:.5e}")
for h in (h2, h4, h6):
    n = ''.join(map(str, h))
    print(f"{n}: Q^2 = {Qv(h)@Qv(h):.3f} 1/A^2, QxQyQz = {Qv(h).prod():.3f} 1/A^3")
    print(f"{n}: f_core {fcv(h)[0]:.4f}, f_val {fcv(h)[1]:.4f}, fc {fc(h):.4f} e; static A_bond {A_bond(h, spar**2, sperp**2):.5f} e")
print("T/K  sig2/A^2  U_par/A^2  U_perp/A^2  kappa/A^3  kappa/classical  A_neutron(222)/b")
for T in Ts:
    t = thermal(T)
    print(f"{T:5.0f} {t[0]:.5f} {t[1]:.5f} {t[2]:.5f} {t[3]:.4e} {1+dev(T):.4f} {parts(h2, T)[2]:.4e}")
for h in (h2, h4):
    print(''.join(map(str, h))+": T/K  A_bond/e  A_anh/e  total/e  I/I(300 K)")
    for T in Ts:
        p = parts(h, T)
        print(f"{T:5.0f} {p[0]:.5f} {p[1]:.5f} {tot(h, T):.5f} {(tot(h, T)/tot(h, 300.))**2:.4f}")
print("622 at 300 K: A_bond %.5f e, A_anh %.5f e" % parts(h6, 300.)[:2])
print(f"442 at 300 K, widths swapped (oblate): A_bond {parts(h4, 300., sperp, spar)[0]:.5f} e")
print(f"442 at 300 K, spherical width {sperp} A, thermal shape only: A_bond {parts(h4, 300., sperp, sperp)[0]:.5f} e")
print(f"I222(900)/I222(300) without cumulant = {(parts(h2, 900.)[0]/parts(h2, 300.)[0])**2:.4f}")
print(f"442 zero T0 = {T0:.1f} K, closed estimate = {est(h4):.1f} K; same estimate for 222 = {est(h2):.0f} K")
print(f"exponent of neutron I exp(2W) between 900 and 1100 K = {expo:.4f}")
print("tests ok")
```

It prints:

```
a = 5.43 A, d = 2.3513 A, M = 28.085 u, hbar^2/M = 1.4884e-04 eV A^2
kS = 9.0 eV/A^2, aM = 1.5 1/A, K = 1.5 eV
q = 0.5 e, s_perp = 0.4 A, s_par = 0.6 A
highest phonon energy = 65.9 meV
classical kappa/(kT)^2 = -0.01448 A^3/eV^2 (10^3 cells)
  parts Morse, stretch geometry, bending = -0.00382 -0.00816 -0.00250 A^3/eV^2
  relaxation 6^3 cells = -0.01449, formula = -0.01449 A^3/eV^2
  relaxation with aM reversed = -0.00689 A^3/eV^2
effective alpha = 3.352 eV/A^2, beta = 0.545 eV/A^3
skewness -kappa/sigma^3 at 300 K = 0.0135, B(300 K) = 0.645 A^2
quantum deviation of kappa: 1000 K 3.190e-04, 2000 K 2.020e-05, ratio 15.79
oscillator (lam 0.01, kT 0.5, reduced): kappa diag -2.64400e-03, formula -2.64349e-03
  Im T at Q=(0.9,0.9,0.45): diag 5.29804e-04, formula 5.29733e-04
222: Q^2 = 16.067 1/A^2, QxQyQz = 12.395 1/A^3
222: f_core 8.1170, f_val -0.1064, fc 8.0372 e; static A_bond -1.49891 e
442: Q^2 = 48.202 1/A^2, QxQyQz = 49.578 1/A^3
442: f_core 5.6990, f_val 0.0385, fc 5.7279 e; static A_bond -0.06180 e
622: Q^2 = 58.913 1/A^2, QxQyQz = 37.184 1/A^3
622: f_core 5.1474, f_val 0.0596, fc 5.1921 e; static A_bond 0.02243 e
T/K  sig2/A^2  U_par/A^2  U_perp/A^2  kappa/A^3  kappa/classical  A_neutron(222)/b
  100 0.00366 0.00299 0.00230 -2.2745e-06 2.1158 2.1900e-04
  300 0.00817 0.00731 0.00548 -9.9979e-06 1.0334 9.2837e-04
  500 0.01314 0.01194 0.00889 -2.7005e-05 1.0048 2.4095e-03
  700 0.01820 0.01661 0.01235 -5.2743e-05 1.0013 4.5183e-03
  900 0.02330 0.02131 0.01582 -8.7116e-05 1.0005 7.1635e-03
 1100 0.02841 0.02601 0.01931 -1.3010e-04 1.0002 1.0268e-02
222: T/K  A_bond/e  A_anh/e  total/e  I/I(300 K)
  100 -1.47000 0.00176 -1.46824 1.0643
  300 -1.43066 0.00746 -1.42320 1.0000
  500 -1.38961 0.01937 -1.37025 0.9270
  700 -1.34921 0.03632 -1.31290 0.8510
  900 -1.30982 0.05758 -1.25224 0.7742
 1100 -1.27149 0.08252 -1.18897 0.6979
442: T/K  A_bond/e  A_anh/e  total/e  I/I(300 K)
  100 -0.05847 0.00473 -0.05374 2.2883
  300 -0.05418 0.01865 -0.03553 1.0000
  500 -0.04992 0.04470 -0.00522 0.0216
  700 -0.04594 0.07727 0.03134 0.7780
  900 -0.04226 0.11288 0.07062 3.9517
 1100 -0.03886 0.14903 0.11017 9.6165
622 at 300 K: A_bond 0.01897 e, A_anh 0.01214 e
442 at 300 K, widths swapped (oblate): A_bond 0.02565 e
442 at 300 K, spherical width 0.4 A, thermal shape only: A_bond -0.00191 e
I222(900)/I222(300) without cumulant = 0.8382
442 zero T0 = 530.2 K, closed estimate = 503.0 K; same estimate for 222 = 4183 K
exponent of neutron I exp(2W) between 900 and 1100 K = 3.9974
tests ok
```

The output shows a classical $\kappa/(kT)^2=-0.0145$ Å$^3$/eV$^2$, dominated by the geometric stretch term and, for the constants used, still negative when the Morse asymmetry is reversed. The cumulant term is 0.5% of the bond term in size at 222 and 34% at 442 at 300 K. To first order in the cubic energy, the 442 amplitude changes sign at 530 K for the chosen bond charge.
